# Why self-trapped holes give beta-Ga2O3 its broad ultraviolet luminescence: a numerical check

```python
"""Self-trapped-hole luminescence in a model of beta-Ga2O3.

Result under test: an electron at the conduction edge recombining with a
self-trapped hole emits at
    photon = gap - E_ST - E_L,
with variance E_L * w * coth(w / 2kT).
E_ST: energy gained by self-trapping, relative to a free hole at the band edge
E_L : strain energy of the lattice around the trapped hole
E_R : relaxation energy of a hole confined to one site
t   : hole hopping energy;  w : vibrational quantum;  kT : thermal energy
phi : downward shift of each site's hole level caused by lattice distortion
Lattice energy is sum(phi**2)/(4 E_R). Hole energies count into the valence
band, so the free-hole edge is -6t. All energies are in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import i0e

# Rough model parameters in the regime of beta-Ga2O3
gap, E_R, t, w = 4.9, 1.0, 0.08, 0.05
temperature, cold = 300.0, 10.0
electron_mass, permittivity, spacing = 0.28, 10.5, 3.0
k_B = sc.k / sc.e
kT = k_B * temperature
hc_nm = sc.h * sc.c / sc.e * 1e9
L = 5
N = L**3


def coth(x):
    return 1 / np.tanh(x)


def hopping_matrix(hops):
    ring = np.roll(np.eye(L), 1, axis=0)
    ring = ring + ring.T
    one = np.eye(L)
    return -(hops[0] * np.kron(np.kron(ring, one), one)
             + hops[1] * np.kron(np.kron(one, ring), one)
             + hops[2] * np.kron(np.kron(one, one), ring))


def lowest(matrix):
    value, vector = eigh(matrix, subset_by_index=[0, 0])
    return value[0], vector[:, 0]


def relax(hops, relaxation):
    """Self-consistent distortion, started from a hole on one site."""
    kinetic = hopping_matrix(hops)
    phi = np.zeros(N)
    phi[0] = 2 * relaxation
    for _ in range(500):
        level, psi = lowest(kinetic - np.diag(phi))
        new = 2 * relaxation * psi**2
        change = np.max(np.abs(new - phi))
        phi = new
        if change < 1e-11:
            break
    assert change < 1e-11
    level, psi = lowest(kinetic - np.diag(phi))
    strain = np.sum(phi**2) / (4 * relaxation)
    trapping = -2 * sum(hops) - (level + strain)
    return trapping, strain, level, phi, psi**2


E_ST, E_L, level, phi, density = relax((t, t, t), E_R)
photon = gap - E_ST - E_L

# Direct minimization of the total energy over symmetry shells
coords = np.array(np.unravel_index(np.arange(N), (L, L, L))).T
shell_key = np.sort(np.minimum(coords, L - coords), axis=1)
shells, member = np.unique(shell_key, axis=0, return_inverse=True)
member = np.asarray(member).ravel()
kinetic = hopping_matrix((t, t, t))


def total_energy(shell_phi):
    field = shell_phi[member]
    return lowest(kinetic - np.diag(field))[0] + np.sum(field**2) / (4 * E_R)


start = np.zeros(len(shells))
start[member[0]] = 1.5
best = minimize(total_energy, start, method="BFGS", options={"gtol": 1e-6})
field = best.x[member]
psi_direct = lowest(kinetic - np.diag(field))[1]
strain_direct = np.sum(field**2) / (4 * E_R)
before = gap + best.fun + 6 * t
after = strain_direct
photon_direct = before - after
assert np.max(np.abs(field - 2 * E_R * psi_direct**2)) < 1e-3
assert abs(strain_direct - E_R * np.sum(psi_direct**4)) < 1e-3
assert abs(-6 * t - best.fun - E_ST) < 1e-5
assert abs(photon_direct - photon) < 1e-3

# Closed forms, their order of error, and the trapping threshold
E_ST_series = E_R + 3 * t**2 / E_R - 6 * t
photon_series = gap - 2 * E_R + 6 * t
assert abs(E_ST_series - E_ST) < 1e-3
assert abs(photon_series - photon) < 1e-3
half_level = relax((t / 2,) * 3, E_R)[2]
error_ratio = (level + 2 * E_R) / (half_level + 2 * E_R)
assert 13 < error_ratio < 20
threshold = (3 + np.sqrt(6)) * t
assert relax((t, t, t), 5.3 * t)[0] < 0 < relax((t, t, t), 5.6 * t)[0]

# The light electron, given the same coupling, spreads over the lattice
hbar2_2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20
t_electron = hbar2_2m / (electron_mass * spacing**2)
hole_mass = hbar2_2m / (t * spacing**2)
electron_density = relax((t_electron,) * 3, E_R)[4]
assert np.sum(electron_density**2) < 1.05 / N


# Infinite lattice with one distorted site
def green(depth):
    """On-site Green function at energy depth below the free-hole edge."""
    def integrand(x):
        return np.exp(-depth * x / (2 * t)) * i0e(x)**3
    near = quad(integrand, 0, 10, epsabs=1e-10)[0]
    far = quad(integrand, 10, np.inf, epsabs=1e-9, limit=200)[0]
    return (near + far) / (2 * t)


def one_site_energy(depth):
    return 1 / green(depth)**2 / (4 * E_R) - depth


trapped = minimize_scalar(one_site_energy, bounds=(0.5, 2.5),
                          method="bounded", options={"xatol": 1e-7})
assert abs(-trapped.fun - E_ST) < 2e-4
entry_barrier = max(one_site_energy(d) for d in np.linspace(0, 0.1, 101))


# Line shape from numerically diagonalized displaced oscillators
S = E_L / w


def emission_sticks(thermal, size=200, initial=60):
    diagonal = np.arange(size) + S
    coupling = -np.sqrt(S * np.arange(1, size))
    energies, states = eigh_tridiagonal(diagonal, coupling)
    weights = np.exp(-w * (energies[:initial] - energies[0]) / thermal)
    weights /= weights.sum()
    strength = np.zeros(size + initial)
    for n in range(initial):
        first = initial - n
        strength[first:first + size] += weights[n] * states[:, n]**2
    return np.arange(size + initial) - initial, strength


def envelope_width(quanta, strength):
    fine = np.linspace(-20, 80, 40001)
    curve = CubicSpline(quanta, strength)(fine)
    above = fine[curve > curve.max() / 2]
    return w * (above[-1] - above[0])


to_fwhm = 2 * np.sqrt(2 * np.log(2))
sigma, fwhm = {}, {}
for T in (cold, temperature):
    quanta, strength = emission_sticks(k_B * T)
    mean_quanta = np.sum(quanta * strength)
    variance = w**2 * np.sum((quanta - mean_quanta)**2 * strength)
    sigma[T] = np.sqrt(E_L * w * coth(w / (2 * k_B * T)))
    fwhm[T] = to_fwhm * sigma[T]
    assert abs(gap - E_ST - w * mean_quanta - photon) < 1e-6
    assert abs(variance / sigma[T]**2 - 1) < 1e-6
    assert abs(envelope_width(quanta, strength) / fwhm[T] - 1) < 0.02
    if T == cold:
        zero_line = strength[quanta == 0][0]
        assert abs(zero_line / np.exp(-S) - 1) < 1e-3
width_sticks = envelope_width(quanta, strength)

# Width by random lattice displacements, with the hole free to respond
rng = np.random.default_rng(7)
site_spread = np.sqrt(E_R * w * coth(w / (2 * kT)))
samples = []
for _ in range(1200):
    shaken = phi + site_spread * rng.standard_normal(N)
    samples.append(gap + 6 * t + lowest(kinetic - np.diag(shaken))[0])
sampled_sigma = np.std(samples)
assert abs(sampled_sigma / sigma[temperature] - 1) < 0.06

# Softening of the vibrations by the response of the trapped hole
values, vectors = eigh(kinetic - np.diag(phi))
mixing = vectors[:, :1] * vectors[:, 1:]
curvature = -2 * (mixing / (values[1:] - values[0])) @ mixing.T
stiffness, modes = np.linalg.eigh(np.eye(N) + 2 * E_R * curvature)
assert stiffness.min() > 0
root = np.sqrt(stiffness)
soft_variance = E_R * w * np.sum((density @ modes)**2 / root
                                 * coth(w * root / (2 * kT)))
soft_fwhm = to_fwhm * np.sqrt(soft_variance)
zero_point_shift = 0.5 * w * np.sum(root - 1)

# Other neglected effects
dress_cold = E_R * w * green(w)
dress_warm = E_R * w * coth(w / (2 * kT)) * green(0)
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
binding = rydberg * electron_mass / permittivity**2
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
orbit = bohr * permittivity / electron_mass
grid = np.linspace(photon - 0.5, photon + 0.5, 100001)
shape = grid**3 * np.exp(-(grid - photon)**2 / (2 * sigma[temperature]**2))
cubic_shift = grid[np.argmax(shape)] - photon
aniso = relax((2 * t, t / 2, t / 2), E_R)
aniso_photon = gap - aniso[0] - aniso[1]
angles = 2 * np.pi * np.arange(32) / 32
band = 2 * t * (1 - np.cos(angles))
band_average = np.mean(np.exp(-band / kT))**3
free_ratio = band_average * np.exp(-E_ST / kT)
free_ratio_dressed = band_average * np.exp(-(E_ST - dress_warm) / kT)
assert free_ratio_dressed < 1e-4


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Gap of lattice at rest (input)", gap, "eV", ".2f")
show("One-site relaxation energy E_R (input)", E_R, "eV", ".2f")
show("Hole hopping t (input)", t, "eV", ".3f")
show("Vibrational quantum w (input)", w, "eV", ".3f")
show("Temperature (input)", temperature, "K", ".0f")
show("Electron mass (input)", electron_mass, "m_e", ".2f")
show("Static permittivity (input)", permittivity, "", ".1f")
show("Site spacing (input)", spacing, "angstrom", ".1f")
show("Thermal energy kT", kT, "eV")
show("Hole band mass", hole_mass, "m_e", ".2f")
show("Localization cost 6t", 6 * t, "eV", ".3f")
show("Threshold E_R for hole trapping, series", threshold, "eV")
show("Electron hopping", t_electron, "eV", ".3f")
show("Threshold E_R for electron", threshold / t * t_electron, "eV", ".2f")
show("Hole weight on central site", density[0])
show("Self-trapping energy E_ST", E_ST, "eV")
show("E_ST from series", E_ST_series, "eV")
show("E_ST from infinite-lattice Green function", -trapped.fun, "eV")
show("Strain energy E_L", E_L, "eV")
show("Zero-phonon energy gap - E_ST", gap - E_ST, "eV")
show("Mean photon energy", photon, "eV")
show("Photon energy by direct minimization", photon_direct, "eV")
show("Photon energy from series", photon_series, "eV")
show("Shift below gap", gap - photon, "eV")
show("Emission wavelength", hc_nm / photon, "nm", ".1f")
show("Gap wavelength", hc_nm / gap, "nm", ".1f")
show("Series error ratio on halving t", error_ratio, "", ".2f")
show("Huang-Rhys factor S", S, "", ".2f")
show("Zero-phonon weight at 10 K", zero_line, "", ".2e")
show("Standard deviation at 300 K", sigma[temperature], "eV")
show("Standard deviation by sampling, 300 K", sampled_sigma, "eV", ".3f")
show("FWHM at 10 K", fwhm[cold], "eV", ".3f")
show("FWHM at 300 K", fwhm[temperature], "eV", ".3f")
show("FWHM from oscillator states, 300 K", width_sticks, "eV", ".3f")
show("Entry barrier, upper bound", entry_barrier, "eV")
show("Free/trapped hole ratio, 300 K", free_ratio, "", ".1e")
show("Same ratio with dressed free hole", free_ratio_dressed, "", ".1e")
print("Neglected effects:")
show("Free-hole dressing, 0 K, second order", dress_cold, "eV", ".3f")
show("Free-hole dressing, 300 K, static estimate", dress_warm, "eV", ".3f")
show("Electron-hole binding, hydrogenic", binding, "eV", ".3f")
show("Electron orbit radius", orbit, "angstrom", ".1f")
show("Mean thermal electron energy", 1.5 * kT, "eV", ".3f")
show("Peak shift from cubic photon factor", cubic_shift, "eV", ".3f")
show("E_ST change, anisotropic hopping", aniso[0] - E_ST, "eV")
show("Photon change, anisotropic hopping", aniso_photon - photon, "eV")
show("FWHM with softened modes, 300 K", soft_fwhm, "eV", ".3f")
show("Zero-point energy change of trapped state", zero_point_shift, "eV", ".5f")
print("OK")
```

It prints:

```
Gap of lattice at rest (input): 4.90 eV
One-site relaxation energy E_R (input): 1.00 eV
Hole hopping t (input): 0.080 eV
Vibrational quantum w (input): 0.050 eV
Temperature (input): 300 K
Electron mass (input): 0.28 m_e
Static permittivity (input): 10.5
Site spacing (input): 3.0 angstrom
Thermal energy kT: 0.0259 eV
Hole band mass: 5.29 m_e
Localization cost 6t: 0.480 eV
Threshold E_R for hole trapping, series: 0.4360 eV
Electron hopping: 1.512 eV
Threshold E_R for electron: 8.24 eV
Hole weight on central site: 0.9900
Self-trapping energy E_ST: 0.5394 eV
E_ST from series: 0.5392 eV
E_ST from infinite-lattice Green function: 0.5394 eV
Strain energy E_L: 0.9802 eV
Zero-phonon energy gap - E_ST: 4.3606 eV
Mean photon energy: 3.3804 eV
Photon energy by direct minimization: 3.3804 eV
Photon energy from series: 3.3800 eV
Shift below gap: 1.5196 eV
Emission wavelength: 366.8 nm
Gap wavelength: 253.0 nm
Series error ratio on halving t: 16.89
Huang-Rhys factor S: 19.60
Zero-phonon weight at 10 K: 3.06e-09
Standard deviation at 300 K: 0.2561 eV
Standard deviation by sampling, 300 K: 0.263 eV
FWHM at 10 K: 0.521 eV
FWHM at 300 K: 0.603 eV
FWHM from oscillator states, 300 K: 0.601 eV
Entry barrier, upper bound: 0.0259 eV
Free/trapped hole ratio, 300 K: 3.8e-12
Same ratio with dressed free hole: 1.4e-08
Neglected effects:
Free-hole dressing, 0 K, second order: 0.117 eV
Free-hole dressing, 300 K, static estimate: 0.211 eV
Electron-hole binding, hydrogenic: 0.035 eV
Electron orbit radius: 19.8 angstrom
Mean thermal electron energy: 0.039 eV
Peak shift from cubic photon factor: 0.057 eV
E_ST change, anisotropic hopping: 0.0096 eV
Photon change, anisotropic hopping: 0.0001 eV
FWHM with softened modes, 300 K: 0.608 eV
Zero-point energy change of trapped state: -0.00051 eV
OK
```
